Why the longitudinal density of states cancels in the Tsu-Esaki formula

**The error to be avoided**

Suppose the emitter's longitudinal density of states is multiplied into the Tsu-Esaki integrand, on the ground that more states should supply more electrons. For a parabolic band, raising the longitudinal mass from 1 to 4 electron masses doubles that density at every energy. With the tunnelling probability held fixed, the predicted current then doubles too. A direct count of arriving electrons gives no change at all. The extra factor also spoils the dimensions, since it brings in an inverse energy and an inverse length.

The correct count has three ingredients: the rate at which longitudinal states deliver electrons, the number of transverse states behind each longitudinal energy, and the tunnelling probability. They are taken in turn below and then weighed for a charge-trap memory cell.

**Setting up the count**

The algebra uses atomic units, in which ħ, the electron mass and the elementary charge are 1. J is the magnitude of the current density carried by electrons from emitter to collector. The z axis points into the barrier. The emitter energy is taken to be separable:

E = E_z(k_z) + E_∥,  E_∥ = k_∥²/(2m_∥)

Here E_z is measured from the band bottom and rises along a single branch of states moving towards the barrier. Tunnelling is elastic and coherent, it conserves k_∥, and its probability T is assumed for now to depend on E_z alone. Emitter and collector are each in local equilibrium, with Fermi functions f_E and f_C of the total energy.

Per unit volume there are 2 d³k/(2π)³ states, the 2 being for spin. Electrons in a state of velocity v_z reach unit area of the barrier at a rate equal to their density times v_z. A fraction T passes.

The reverse flow has the same probability. With one open channel on each side, flux conservation makes the 2 × 2 matrix from incoming to outgoing flux amplitudes unitary. Its first column gives |r|² + T = 1 and its first row gives |r|² + T′ = 1, so T′ = T. Allowing for occupied final states, the net occupation factor is

f_E(1 − f_C) − f_C(1 − f_E) = f_E − f_C

because the products f_E f_C cancel. At fixed k_∥ both sides share the same energy interval dE, so the two flows combine into

J = 2 ∫ d²k_∥/(2π)² ∫ dk_z/(2π) v_z T (f_E − f_C),  v_z > 0.

**First contribution: longitudinal states**

The group velocity is v_z = dE_z/dk_z. Therefore

v_z dk_z/(2π) = (dE_z/dk_z) dk_z/(2π) = dE_z/(2π).

This is the cancellation. Written with densities of states, the right-moving states of one spin number dk_z/(2π) per unit length, or

(1/2π)(dk_z/dE_z) = 1/(2πv_z)

per unit length and energy. Multiplying by v_z leaves 1/(2π), which is 1/h in ordinary units. No parabolic band was assumed. A flat band has many states, but they deliver their electrons slowly.

A long box shows the same thing in time. An electron bouncing between the walls completes a round trip in τ = 2∫dz/v. The semiclassical condition for a level n is

2∫k dz = 2πn + constant.

Differentiating with respect to energy, with dk/dE = 1/v, gives

τ = 2π dn/dE, so (dn/dE)(1/τ) = 1/(2π).

The number of levels per energy times the hits per level is fixed. For mass 1, a box whose bottom rises by 3 eV along its length, and the level nearest 11.7 eV, diagonalization and the classical round trip give:

- 20 nm box: 5.129 levels/eV × 0.04718 hits/fs = 0.2420 per eV and fs.
- 40 nm box: 10.258 levels/eV × 0.02359 hits/fs = 0.2420 per eV and fs.

Doubling the length doubles the levels and halves the hits. The product agrees with 1/h = 0.2418 per eV and fs to 0.1%. That gap is grid error: the 0.005 nm mesh raises the level densities by about 0.1%, and the exact levels of the sloping box give about 5.12 and 10.25 levels/eV and a product of 0.2418.

**Second contribution: transverse states**

Motion parallel to the barrier brings no electron closer to it. No transverse velocity appears in J, so nothing cancels the transverse count. For each E_z, the occupied transverse states per area are

n_E(E_z) = 2 ∫ d²k_∥/(2π)² f_E.

In polar coordinates d²k_∥ = 2πk_∥ dk_∥, and k_∥ dk_∥ = m_∥ dE_∥. Hence

n_E = (m_∥/π) ∫₀^∞ dE_∥ / [1 + e^((E_z+E_∥−μ)/kT)].

The factor m_∥/π is the two-dimensional density of states for both spins. The integrand is the derivative of −kT ln[1 + e^((μ−E_z−E_∥)/kT)] with respect to E_∥. That function vanishes at the upper limit, and the lower limit gives

n_E = (m_∥kT/π) ln[1 + e^((μ−E_z)/kT)].

If E_z lies many kT below μ, this becomes (m_∥/π)(μ − E_z), a filled disc of transverse states. If E_z lies many kT above μ, it becomes (m_∥kT/π)e^(−(E_z−μ)/kT), a Boltzmann tail.

If the collector occupation is labelled by the same emitter k_∥ and total energy, it gives the same expression with its own Fermi level μ_C. Putting the pieces together,

J = (1/2π) ∫ T (n_E − n_C) dE_z
 = (m_∥kT/2π²) ∫ T(E_z) ln{[1+e^((μ−E_z)/kT)]/[1+e^((μ_C−E_z)/kT)]} dE_z.

In ordinary units the prefactor is e m_∥kT/(2π²ħ³). This is the Tsu-Esaki formula.

**Third contribution: the emitter inside T**

The cancellation concerns counting. The emitter velocity still affects how well the incoming wave fits the barrier. Take a parabolic emitter and a barrier thick enough that just inside it the wave is Be^(−κz). Continuity of ψ and of (1/m)dψ/dz at the entrance requires

1 + r = B,  i v_E(1 − r) = −v_B B,

where v_E is the emitter velocity, v_B = κ/m_B, and m_B is the barrier mass. The second equation gives 1 − r = i(v_B/v_E)B. Adding it to the first,

2 = B(1 + i v_B/v_E), so |B|² = 4v_E²/(v_E² + v_B²).

The transmitted flux is |B|² times a factor set by the barrier and collector. Dividing by the incident flux v_E,

T ∝ 4v_E/(v_E² + v_B²).

This is largest at v_E = v_B. Near an ordinary band edge, where v_E → 0, T is proportional to v_E. The diverging density 1/(2πv_E) therefore produces no diverging current: the contribution per energy is T/(2π) per transverse state and goes to zero.

**A worked cell**

In a metal-oxide-nitride-oxide-silicon cell under erase bias, electrons can tunnel back from an aluminium gate through the blocking oxide. The example uses a Fermi energy of 11.7 eV, a barrier of 3.2 eV, 6 nm of oxide at 10 MV/cm, and 300 K. The emitter mass is 1 and the oxide mass 0.5. The nitride is an empty, flat collector with the oxide mass, its band edge 1.05 eV below that of the oxide.

At E_z = μ the logarithm is ln 2, so the transverse supply is

4.177 per eV and nm² × 0.02585 eV × 0.693 = 0.0749 per nm².

The transmission there is 2.02 × 10⁻¹². The tunnelling electrons have a mean E_z of 0.115 eV below μ. At that depth the filled-disc limit gives 4.177 × 0.115 = 0.48 transverse electrons per nm², about six times the supply at μ. The larger transverse supply thus favours electrons below μ, although each is less likely to tunnel.

The integral of T times supply is 5.27 × 10⁻¹⁴ eV/nm². Multiplication by 1/h = 2.418 × 10¹⁴ per eV and second gives 12.7 electrons per second and nm². This is 2.04 × 10⁻⁴ A/cm², or 0.127 electrons per second and square angstrom.

**Weighing the three contributions**

First, T(E_z) is held fixed and the longitudinal band is changed. The current is integrated directly over k-space, with v_z taken from each band:

- Parabolic, mass 1: density 0.238 per eV and nm, J = 2.042 × 10⁻⁴ A/cm².
- Parabolic, mass 4: density 0.477 per eV and nm, J = 2.042 × 10⁻⁴ A/cm².
- Cosine band, 20 eV wide with 0.40 nm spacing: density 0.081 per eV and nm, J = 2.042 × 10⁻⁴ A/cm².

These densities, at μ and for one spin, include both directions of motion. They span a factor of 5.9 without moving the current. Halving the transverse mass, again at fixed T(E_z), halves it.

Next, T is recalculated for each longitudinal mass, with the transverse mass still 1. At μ and mass 1,

(v_B/v_E)² = 3.2 × 1/(11.7 × 0.5) = 0.547.

In units of the mass-1 velocity, v_E = 1/√m for mass m. The matching factor is then proportional to (1/√m)/(1/m + 0.547), which is 0.646, 0.627 and 0.440 for m = 1, 4 and 0.25. It predicts current ratios of 0.97 for mass 4 and 0.68 for mass 0.25; the full calculation gives 0.96 and 0.68. Doubling and halving the density of states both lower the current. The best match, v_E = v_B, lies at 1/m = 0.547, or m ≈ 1.8, where the current is 4 to 5% above its mass-1 value. Mass 0.25 is too fast and mass 4 is already too slow.

A time-dependent calculation tests the count without assuming the current formula. A filled chain of sites is joined to an empty one, and the transferred charge is followed. The collector hopping is the energy unit; the link is 0.5, the emitter Fermi level −1, kT is 0.1, and both band bottoms lie at −2. For emitter hoppings 0.5, 1.0 and 1.5, the rates per spin are 0.1148, 0.0629 and 0.0382. The density of states also falls along this series, which could suggest that it drives the current. Yet the rate divided by (1/2π)∫T f_E dE, with T from wave matching, is 1.000 in all three cases. The change therefore lies in T. What cancels is the bulk density 1/(πv). T still contains the local density of states on the emitter's end site, which at the Fermi level is 0.637, 0.276 and 0.158 for the three hoppings. For a weak link the rate tends to the golden-rule product of the two local densities.

**When T also depends on transverse motion**

In the oxide, conserved k_∥ costs k_∥²/(2m_B) = E_∥m_∥/m_B. The energy left for motion along z is

W = E_z + E_∥ − E_∥m_∥/m_B.

For equal masses W = E_z, as assumed above. Here W = E_z − E_∥, so transverse motion hinders tunnelling. Suppose T falls as e^(W/d) with decreasing W, where d is small. At fixed total energy E, W = E − E_∥m_∥/m_B, and the transverse integral is

m_∥ ∫₀^∞ e^(−E_∥m_∥/(m_B d)) dE_∥ = m_∥ · d m_B/m_∥ = m_B d.

The equal-mass treatment would give m_∥d. The transverse states are still counted, but their weights replace the emitter mass by nearly the barrier mass. Since E_∥ cannot exceed E, the infinite upper limit needs d m_B/m_∥ to be much smaller than E. This holds for aluminium. There the expected ratio to the equal-mass current is m_B/m_∥ = 0.5/1 = 0.5; the full double integral gives 0.500 and J = 1.02 × 10⁻⁴ A/cm², and halving m_∥ now leaves this current unchanged. The condition fails for a silicon-like emitter: with masses 0.92 along z and 0.19 across, a barrier 3.1 eV above the band edge and a Fermi energy of 0.05 to 0.3 eV, the ratio is about 1.3 to 1.7 rather than 0.5/0.19 = 2.6. All of this assumes that k_∥ is conserved, which is an idealisation for a polycrystalline metal on an amorphous oxide.

**The real cell and the limits of the formula**

The inputs are rough typical values, with the field at the high end: it is 0.83 of a rough breakdown field of 12 MV/cm. One large omission is the image force. A semiclassical estimate at μ, with optical permittivity 2.1, raises transmission about 15 times. This counts the exponent only; with wave matching included the factor is about 5 to 12, depending on how the image potential is cut off near the metal. The parabolic oxide dispersion is another idealisation: a two-band form with a 9 eV gap and the same mass raises the semiclassical transmission at μ about 24 times, so a quoted oxide mass has meaning only together with the dispersion it was fitted with. The inputs matter as much: an oxide mass of 0.42 raises the current about 12 times (10 times with k_∥ conserved), and a field of 11 MV/cm about 14 times. Lowering the barrier by 0.1 eV raises the current 4.0 times. Operation at 358 K with the same T(E_z) adds about 10%, and removing the nitride band step adds 4% at this thickness. That last figure depends on coherent interference in the oxide. At this field an electron at μ leaves the barrier after 3.2 nm (the Fowler-Nordheim regime) and crosses the remaining 2.8 nm in the oxide conduction band. Between 5.6 and 6.4 nm at the same field, interference moves the current by −3% to +15% relative to 6 nm, and the effect of removing the step ranges from about −8% to +8%. Scattering in a real oxide would damp this interference; with no reflection at the far side the current is 5% above the value for 6 nm. The absolute current is therefore uncertain by more than a factor of ten, although the cancellation is unaffected. The fixed field is also short-lived. At 1.02 × 10⁻⁴ A/cm², the injected charge reaches 1% of the oxide's surface charge in 0.34 ms, and a field 1% lower gives 27% less current. If much of this charge is trapped, the current therefore changes during a millisecond pulse.

If several right-moving branches exist at one energy, their contributions must be added. A more serious change occurs when the emitter is a narrow accumulation layer in silicon, with discrete longitudinal levels E_n. Semiclassically, each level strikes the barrier 1/τ_n times per unit time. With an empty collector,

J = Σ_n n_E(E_n) T(E_n)/τ_n.

When the levels are dense, Σ_n becomes ∫(dn/dE_z)dE_z, and (dn/dE_z)/τ = 1/(2π) restores the Tsu-Esaki formula. When they are sparse, their positions and hit rates must be kept. In silicon the sum must also run over the conduction valleys, each with its own longitudinal and transverse masses. The numerical output below gives the values to more digits.

Computed results

```
EXAMPLE: aluminium gate / SiO2 / silicon nitride; rough inputs
Emitter Fermi energy: 11.7 eV
Oxide barrier: 3.2 eV
Oxide thickness: 6 nm
Oxide field: 10 MV/cm
Emitter mass: 1 electron masses
Oxide and collector mass: 0.5 electron masses
Oxide-to-nitride band step: 1.05 eV
Temperature: 300 K
Thermal energy kT: 0.025852 eV
Transverse DOS, both spins: 4.1773 1/(eV nm2)
Supply at Ez = mu: 0.074854 1/nm2
Transmission at Ez = mu: 2.0169e-12
Mean Ez - mu of tunnelling electrons: -0.1153 eV
Integral of T times supply: 5.2714e-14 eV/nm2
Tsu-Esaki current density: 0.00020422 A/cm2
Same, as electron flux: 0.12746 electrons/(s angstrom2)
SAME T, DIFFERENT BANDS: v and DOS (per spin) at mu; J from k integral
Cosine band: width 20.0 eV, lattice spacing 0.40 nm
parabolic, mass 1: v 2.0287 nm/fs, DOS 0.2384 1/(eV nm), J 0.00020421 A/cm2
parabolic, mass 4: v 1.0144 nm/fs, DOS 0.4768 1/(eV nm), J 0.00020421 A/cm2
cosine: v 5.9886 nm/fs, DOS 0.0808 1/(eV nm), J 0.00020421 A/cm2
J ratio when only transverse mass is halved: 0.5
BOX WITH BOTTOM RISING BY 3 eV: one spin, level nearest mu
20 nm: 5.1292 levels/eV, 0.04718 hits/fs per level, product 0.24200 1/(eV fs)
40 nm: 10.2584 levels/eV, 0.02359 hits/fs per level, product 0.24200 1/(eV fs)
One over Planck constant: 0.2418 1/(eV fs)
CHAIN RELEASE: collector hopping = energy unit, hbar = 1, one spin
Link 0.5, Fermi level -1.0, kT 0.1, band bottoms -2
emitter hopping 0.5: DOS at mu 0.3183, rate 0.11475, 2 pi rate / integral(T f) 0.9998
emitter hopping 1.0: DOS at mu 0.1838, rate 0.06291, 2 pi rate / integral(T f) 0.9999
emitter hopping 1.5: DOS at mu 0.1424, rate 0.03817, 2 pi rate / integral(T f) 1.0000
EMITTER VELOCITY INSIDE T: wave matching recalculated
longitudinal mass 0.25: DOS ratio 0.500, J ratio 0.6839, matching estimate 0.6805
longitudinal mass 4.0: DOS ratio 2.000, J ratio 0.9639, matching estimate 0.9705
Band-edge T ratio when velocity doubles: 2.0009
SIZE OF NEGLECTED EFFECTS
J with transverse momentum conserved: 0.00010206 A/cm2
Its ratio to the Tsu-Esaki value: 0.49978
Image-force factor at mu (WKB, optical permittivity 2.1): 15.462
J factor for barrier lower by 0.1 eV: 4.0102
J factor at 358 K: 1.105
J factor without the nitride band step: 1.042
Field / rough breakdown field of 12 MV/cm: 0.83333
Time to inject 1% of oxide surface charge: 0.33833 ms
```
